# The f-Sum Rule with a Nonlocal Pseudopotential and Separable Projectors: verification in Python

```python
# Result under test (Hartree atomic units): for H = p^2/2 + V_loc + V_nl and a bound state psi,
#   S = sum_n 2(E_n-E)|<n|z|psi>|^2 = 1 + Delta,  Delta = <psi|[z,[V_nl,z]]|psi>.
# Separable V_nl = sum_lm D_l |beta_lm><beta_lm|, beta = b_l(r) Y_lm / r, psi = u(r) Y_lm / r:
#   Delta = 2 c2(l,m) D_{l+1} M_{l+1}^2 + 2 c2(l-1,m) D_{l-1} M_{l-1}^2
#           - 2 (c2(l,m)+c2(l-1,m)) D_l O Q,
#   M_l' = int b_l' r u, O = int b_l u, Q = int b_l r^2 u, c2(l,m) = ((l+1)^2-m^2)/((2l+1)(2l+3)).
# Channel sum: T_l' = sum_n 2(E_n-E)(int u_n r u)^2 = 1 + l'(l'+1) - l(l+1) + 2 D_l' M_l'^2 - 2 D_l O Q.
# Model: V_loc = -erf(r/(sqrt2 a))/r, b_l ~ r^(l+1) exp(-r^2/(2 s^2)).
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh, solve
from scipy.special import erf, gamma, lpmv
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
A_LOC, SIG, RBOX, NBAS = 1.0, 1.0, 60.0, 200
D = [0.2, 0.3, -0.2]

class Basis:
    def __init__(self, n):
        x, wx = leg.leggauss(2 * n)
        self.n = n
        self.r = RBOX * (x + 1) / 2
        self.w = wx * RBOX / 2
        P = leg.legvander(x, n + 1)
        k = np.arange(n)
        self.scale = 1 / np.sqrt(4 * k + 6.0)
        self.B = (P[:, :n] - P[:, 2:n + 2]) * self.scale
        self.dB = -(2 * k + 3) * P[:, 1:n + 1] * self.scale * 2 / RBOX
        self.S = self.B.T @ (self.w[:, None] * self.B)
    def channel(self, l, v, d=0.0, b=None):
        veff = l * (l + 1) / (2 * self.r**2) + v
        H = 0.5 * self.dB.T @ (self.w[:, None] * self.dB) + self.B.T @ ((self.w * veff)[:, None] * self.B)
        if b is not None:
            g = self.B.T @ (self.w * b)
            H = H + d * np.outer(g, g)
        E, C = eigh(H, self.S)
        if self.w @ (self.B @ C[:, 0]) < 0:
            C[:, 0] *= -1
        return dict(E=E, C=C, U=self.B @ C, dU=self.dB @ C, H=H)
    def evaluate(self, c, rr):
        co = np.zeros(self.n + 2)
        co[:self.n] += c * self.scale
        co[2:] -= c * self.scale
        return leg.legval(2 * rr / RBOX - 1, co)
    def radial_f(self, ini, fin):
        dip = fin['U'].T @ (self.w * self.r * ini['U'][:, 0])
        return 2 * (fin['E'] - ini['E'][0]) * dip**2

def norm_b(l):
    return np.sqrt(2 / (gamma(l + 1.5) * SIG**(2 * l + 3)))
def proj(l, r):
    return norm_b(l) * r**(l + 1) * np.exp(-r**2 / (2 * SIG**2))
def vloc(r):
    return -erf(r / (np.sqrt(2) * A_LOC)) / r
def c2_formula(l, m):
    return 0.0 if l < 0 else ((l + 1)**2 - m**2) / ((2 * l + 1) * (2 * l + 3))
xa, wa = leg.leggauss(30)
def c2_quad(l, m):
    if l < abs(m):
        return 0.0
    p, q = lpmv(m, l, xa), lpmv(m, l + 1, xa)
    return (wa @ (p * xa * q))**2 / ((wa @ p**2) * (wa @ q**2))
for l in range(4):
    for m in range(l + 1):
        assert abs(c2_quad(l, m) - c2_formula(l, m)) < 1e-12
        p = lpmv(m, l, xa)
        assert abs((wa @ (p**2 * xa**2)) / (wa @ p**2) - c2_formula(l, m) - c2_formula(l - 1, m)) < 1e-12

bs = Basis(NBAS)
r, w = bs.r, bs.w
v = vloc(r)
b = [proj(l, r) for l in range(3)]
ch = [bs.channel(l, v, D[l], b[l]) for l in range(3)]
TOL = 1e-6
print(f"a_loc = {A_LOC} bohr, s = {SIG} bohr, box = {RBOX} bohr, basis = {NBAS}")
print(f"D0, D1, D2 = {D[0]}, {D[1]}, {D[2]} hartree")
Es, Ep, Ed = (c['E'][0] for c in ch)
print(f"E_s = {Es:.6f} hartree = {Es*EV:.4f} eV")
print(f"E_p = {Ep:.6f} hartree = {Ep*EV:.4f} eV")
print(f"E_d = {Ed:.6f} hartree")
us, up = ch[0]['U'][:, 0], ch[1]['U'][:, 0]
inner = (r > 0.01) & (r < 20)
print(f"nodes of u_s, u_p below 20 bohr = {np.sum(np.diff(np.sign(us[inner])) != 0)}, "
      f"{np.sum(np.diff(np.sign(up[inner])) != 0)}")

# s reference state
fs = c2_quad(0, 0) * bs.radial_f(ch[0], ch[1])
S_s = fs.sum()
O0, Q0, M1 = w @ (b[0] * us), w @ (b[0] * r**2 * us), w @ (b[1] * r * us)
term_p, term_s = 2 / 3 * D[1] * M1**2, -2 / 3 * D[0] * O0 * Q0
Del_s = term_p + term_s
assert abs(S_s - 1 - Del_s) < TOL
print(f"s: O = {O0:.6f}, Q = {Q0:.6f} bohr^2, M1 = {M1:.6f} bohr")
print(f"s: p-projector term = {term_p:.6f}, s-projector term = {term_s:.6f}")
print(f"s: Delta = {Del_s:.6f}, 1+Delta = {1+Del_s:.6f}")
print(f"s: sum over states S = {S_s:.6f}")
print(f"s: lowest line omega = {Ep-Es:.6f} hartree = {(Ep-Es)*EV:.4f} eV, f = {fs[0]:.6f}")
print(f"s: in this box, f to p levels below zero energy = {fs[ch[1]['E']<0].sum():.4f}, to positive energy = {fs[ch[1]['E']>=0].sum():.4f}")

# p reference state, channel sums and m-resolved sums
O1, Q1 = w @ (b[1] * up), w @ (b[1] * r**2 * up)
M0, M2 = w @ (b[0] * r * up), w @ (b[2] * r * up)
f_ps, f_pd = bs.radial_f(ch[1], ch[0]), bs.radial_f(ch[1], ch[2])
T0, T2 = f_ps.sum(), f_pd.sum()
T0f = -1 + 2 * D[0] * M0**2 - 2 * D[1] * O1 * Q1
T2f = 5 + 2 * D[2] * M2**2 - 2 * D[1] * O1 * Q1
assert abs(T0 - T0f) < TOL and abs(T2 - T2f) < TOL
print(f"p: O = {O1:.6f}, Q = {Q1:.6f} bohr^2, M0 = {M0:.6f}, M2 = {M2:.6f} bohr")
print(f"p: T_s states = {T0:.6f}, formula = {T0f:.6f}")
print(f"p: T_d states = {T2:.6f}, formula = {T2f:.6f}")
S_p, Del_p = {}, {}
for m in (0, 1):
    S_p[m] = c2_quad(1, m) * T2 + c2_quad(0, m) * T0
    cu, cd = c2_formula(1, m), c2_formula(0, m)
    Del_p[m] = 2 * cu * D[2] * M2**2 + 2 * cd * D[0] * M0**2 - 2 * (cu + cd) * D[1] * O1 * Q1
    assert abs(S_p[m] - 1 - Del_p[m]) < TOL
    print(f"p |m|={m}: c2 up = {cu:.6f}, c2 down = {cd:.6f}, Delta = {Del_p[m]:.6f}, S = {S_p[m]:.6f}")
Del_pav = 2 / 3 * (2 / 3 * D[2] * M2**2 + 1 / 3 * D[0] * M0**2 - D[1] * O1 * Q1)
assert abs((S_p[0] + 2 * S_p[1]) / 3 - 1 - Del_pav) < TOL
print(f"p: m-averaged Delta = {Del_pav:.6f}")

# Cartesian 3D quadrature and vector-potential derivative, no angular algebra
h = 0.25
ax = (np.arange(60) - 29.5) * h
X, Y, Z = (g.ravel() for g in np.meshgrid(ax, ax, ax, indexing='ij'))
RR = np.sqrt(X**2 + Y**2 + Z**2)
G = np.exp(-RR**2 / (2 * SIG**2)) * h**3
pi = np.pi
solid = [[np.full_like(X, np.sqrt(1 / (4 * pi)))],
         [np.sqrt(3 / (4 * pi)) * t for t in (X, Y, Z)],
         [np.sqrt(15 / (4 * pi)) * t for t in (X * Y, Y * Z, X * Z, (X**2 - Y**2) / 2)]
         + [np.sqrt(5 / (16 * pi)) * (3 * Z**2 - RR**2)]]
betas = [(D[l], norm_b(l) * G * y) for l in range(3) for y in solid[l]]
rad_s = bs.evaluate(ch[0]['C'][:, 0], RR) / RR
rad_p = bs.evaluate(ch[1]['C'][:, 0], RR) / RR**2
for name, psi, ref in (("s", rad_s * solid[0][0], Del_s), ("pz", rad_p * solid[1][2], Del_p[0]),
                       ("px", rad_p * solid[1][0], Del_p[1])):
    cart = sum(d * (2 * (be @ (Z * psi))**2 - 2 * (be @ (Z**2 * psi)) * (be @ psi)) for d, be in betas)
    def vnl(A):
        re, im = np.cos(A * Z) * psi, np.sin(A * Z) * psi
        return sum(d * ((be @ re)**2 + (be @ im)**2) for d, be in betas)
    sec = lambda A: (vnl(A) + vnl(-A) - 2 * vnl(0.0)) / A**2
    fd = (4 * sec(0.02) - sec(0.04)) / 3
    assert abs(cart - ref) < TOL and abs(fd - ref) < TOL
    print(f"{name}: Delta 3D grid = {cart:.6f}, d2<V_nl(A)>/dA2 = {fd:.6f}")

# Polarizability at imaginary frequency from a linear solve
src = bs.B.T @ (w * r * us)
def alpha(xi):
    return 2 / 3 * np.real(src @ solve(ch[1]['H'] - (Es - 1j * xi) * bs.S, src.astype(complex)))
a40, a80 = 1600 * alpha(40.0), 6400 * alpha(80.0)
lim = (4 * a80 - a40) / 3
assert abs(lim - 1 - Del_s) < 1e-5
print(f"s: alpha(0) = {alpha(0.0):.4f} bohr^3")
print(f"s: xi^2 alpha(i xi) at xi = 40, 80 hartree: {a40:.6f}, {a80:.6f}; limit = {lim:.6f}")

# Velocity, momentum and mixed forms for an s state
def forms(cs, cp):
    u, du = cs['U'][:, 0], cs['dU'][:, 0]
    z = cp['U'].T @ (w * r * u) / np.sqrt(3)
    grad = cp['U'].T @ (w * (du - u / r)) / np.sqrt(3)
    return z, grad, cp['E'] - cs['E'][0]
z, grad, om = forms(ch[0], ch[1])
comm = (D[1] * M1 * (ch[1]['U'].T @ (w * b[1])) - D[0] * O0 * (ch[1]['U'].T @ (w * r * b[0]))) / np.sqrt(3)
assert abs(om[0] * z[0] - (-grad[0] + comm[0])) < TOL
S_vel, S_mom, S_mix = np.sum(2 * (comm - grad)**2 / om), np.sum(2 * grad**2 / om), -2 * z @ grad
assert abs(S_vel - 1 - Del_s) < TOL and abs(S_mix - 1) < TOL
assert abs(S_mom - S_s) > 1e-3 and abs(S_mom - 1) > 1e-3
print(f"lowest line: omega z = {om[0]*z[0]:.6f}, -d/dz = {-grad[0]:.6f}, [V,z] = {comm[0]:.6f} a.u.")
print(f"lowest line: f with p only = {2*grad[0]**2/om[0]:.6f}")
print(f"s: sum with full v = {S_vel:.6f}, p only = {S_mom:.6f}, mixed z-p = {S_mix:.6f}")

# Controls: local atom and single projectors
loc = [bs.channel(l, v) for l in range(2)]
S_loc = bs.radial_f(loc[0], loc[1]).sum() / 3
zl, gl, ol = forms(loc[0], loc[1])
assert abs(S_loc - 1) < TOL and abs(np.sum(2 * gl**2 / ol) - 1) < TOL
print(f"local only: E_s = {loc[0]['E'][0]:.6f} hartree, S = {S_loc:.6f}")
S_0only = bs.radial_f(ch[0], loc[1]).sum() / 3
S_1only = bs.radial_f(loc[0], ch[1]).sum() / 3
t1 = 2 / 3 * D[1] * (w @ (b[1] * r * loc[0]['U'][:, 0]))**2
assert abs(S_0only - 1 - term_s) < TOL and S_0only < 1
assert abs(S_1only - 1 - t1) < TOL and S_1only > 1
print(f"s projector only: S = {S_0only:.6f}; p projector only: S = {S_1only:.6f}")

# Semilocal potentials V_l = W_l exp(-r^2/2)
W0, W1 = 0.4, 0.1
gau = np.exp(-r**2 / 2)
s0 = bs.channel(0, v + W0 * gau)
S_sl = bs.radial_f(s0, bs.channel(1, v + W1 * gau)).sum() / 3
S_eq = bs.radial_f(s0, bs.channel(1, v + W0 * gau)).sum() / 3
Del_sl = 2 / 3 * (W1 - W0) * (w @ (s0['U'][:, 0]**2 * r**2 * gau))
assert abs(S_sl - 1 - Del_sl) < TOL and abs(S_eq - 1) < TOL
print(f"semilocal W0, W1 = {W0}, {W1} hartree: Delta = {Del_sl:.6f}, S = {S_sl:.6f}")
print(f"semilocal W1 = W0: S = {S_eq:.6f}")

# Occupied s, px, py, pz (one spin): only transitions to empty states
S_occ = fs[1:].sum() + c2_quad(0, 0) * f_ps[1:].sum() + (c2_quad(1, 0) + 2 * c2_quad(1, 1)) * T2
S_occ_f = 4 + Del_s + 3 * Del_pav
assert abs(S_occ - S_occ_f) < TOL
print(f"occupied s+p, 4 orbitals: S = {S_occ:.6f}, 4 + sum Delta = {S_occ_f:.6f}")

# Hydrogen with projectors on 1s and 2p
H0, H1 = -0.1, 0.2
hs = bs.channel(0, -1 / r, H0, 2 * r * np.exp(-r))
hp = bs.channel(1, -1 / r, H1, r**2 * np.exp(-r / 2) / np.sqrt(24))
S_h = bs.radial_f(hs, hp).sum() / 3
z2 = 2**15 / 3**10
assert abs(hs['E'][0] - (-0.5 + H0)) < 1e-8 and abs(S_h - (1 - 2 * H0 + 2 * H1 * z2)) < TOL
print(f"hydrogen D0, D1 = {H0}, {H1} hartree, |<2p|z|1s>|^2 = {z2:.6f} bohr^2")
print(f"hydrogen S = {S_h:.6f}, closed form = {1-2*H0+2*H1*z2:.6f}")

# Basis convergence
b2 = Basis(160)
c2s = [b2.channel(l, vloc(b2.r), D[l], proj(l, b2.r)) for l in range(2)]
S_small = b2.radial_f(c2s[0], c2s[1]).sum() / 3
assert abs(S_small - S_s) < TOL
print(f"|S(160) - S(200)| = {abs(S_small-S_s):.1e}, |S - 1 - Delta| = {abs(S_s-1-Del_s):.1e}")
print("checks complete")
```

It prints:

```
a_loc = 1.0 bohr, s = 1.0 bohr, box = 60.0 bohr, basis = 200
D0, D1, D2 = 0.2, 0.3, -0.2 hartree
E_s = -0.215692 hartree = -5.8693 eV
E_p = -0.105479 hartree = -2.8702 eV
E_d = -0.056398 hartree
nodes of u_s, u_p below 20 bohr = 0, 0
s: O = 0.487473, Q = 1.302247 bohr^2, M1 = 1.063280 bohr
s: p-projector term = 0.226113, s-projector term = -0.084641
s: Delta = 0.141472, 1+Delta = 1.141472
s: sum over states S = 1.141472
s: lowest line omega = 0.110213 hartree = 2.9990 eV, f = 0.919489
s: in this box, f to p levels below zero energy = 1.0331, to positive energy = 0.1084
p: O = 0.158917, Q = 0.773463 bohr^2, M0 = 0.194633, M2 = 0.489181 bohr
p: T_s states = -1.058597, formula = -1.058597
p: T_d states = 4.830531, formula = 4.830531
p |m|=0: c2 up = 0.266667, c2 down = 0.333333, Delta = -0.064724, S = 0.935276
p |m|=1: c2 up = 0.200000, c2 down = 0.000000, Delta = -0.033894, S = 0.966106
p: m-averaged Delta = -0.044171
s: Delta 3D grid = 0.141472, d2<V_nl(A)>/dA2 = 0.141471
pz: Delta 3D grid = -0.064724, d2<V_nl(A)>/dA2 = -0.064724
px: Delta 3D grid = -0.033894, d2<V_nl(A)>/dA2 = -0.033894
s: alpha(0) = 80.4324 bohr^3
s: xi^2 alpha(i xi) at xi = 40, 80 hartree: 1.141437, 1.141463; limit = 1.141472
lowest line: omega z = 0.225099, -d/dz = 0.206788, [V,z] = 0.018311 a.u.
lowest line: f with p only = 0.775976
s: sum with full v = 1.141472, p only = 0.896317, mixed z-p = 1.000000
local only: E_s = -0.284058 hartree, S = 1.000000
s projector only: S = 0.915359; p projector only: S = 1.341144
semilocal W0, W1 = 0.4, 0.1 hartree: Delta = -0.047140, S = 0.952860
semilocal W1 = W0: S = 1.000000
occupied s+p, 4 orbitals: S = 4.008960, 4 + sum Delta = 4.008960
hydrogen D0, D1 = -0.1, 0.2 hartree, |<2p|z|1s>|^2 = 0.554929 bohr^2
hydrogen S = 1.421972, closed form = 1.421972
|S(160) - S(200)| = 1.0e-10, |S - 1 - Delta| = 1.0e-10
checks complete
```
